**One channel in series with a resistor: test of the Luttinger-liquid mapping**

The program tests the mapping of a single channel in series with resistance $R$ onto an impurity in a Luttinger liquid with $K=1/(1+r)$, where $r=Re^2/h$. The factors $\Lambda_t$ and $\Lambda_b$ multiply a small bare transmission and a small bare reflection. Its assertions compare lattice-fermion charge noise with the free-channel law, and the correlation exponent of the circuit's oscillator chains with that of a liquid chain and with $2K$. Further assertions compare both blockade factors from normal modes with quadrature, and quadrature with the low- and high-temperature limits. A classical Smoluchowski solution tests the force balance and the rate formula. For $r=0.5$ the circuit exponent is 1.331, against $2K=1.333$, and the chain and quadrature values of $\Lambda_b$ are 3.896 and 3.903. For the example with 10 kΩ and 2 fF, the output gives $K=0.721$, and at 0.02 K $\Lambda_t=0.129$ and $\Lambda_b=5.59$. The last part of the output sizes effects left out of the model, including energy-dependent transmission, a second spin channel, stray capacitance and heating.

## Numerical verification

```python
"""
Result under test: one spin-resolved channel in series with a resistance R
(shunt capacitance C) behaves at energies far below hbar/(R C) as an impurity
in a Luttinger liquid with K = 1/(1+r), r = R e^2/h.

Symbols (tests use hbar = e = k_B = 1, so h/e^2 = 2 pi):
  Q      charge transferred through the conductor
  tau    R C;  T temperature;  beta = 1/T
  a      blockade exponent: 1/K-1 for tunnelling, K-1 for backscattering
  Lambda factor by which the environment multiplies a small bare transmission
         (tunnelling) or a small bare reflection (backscattering)
Strings of oscillators with impedance Z represent the channel (Z = 2 pi for
its two halves together), the resistor (Z = R) and the liquid (Z = 2 pi/K).
"""
import numpy as np
from scipy import constants as sc
from scipy.linalg import eigh_tridiagonal
from scipy.special import gamma

PI = np.pi


def trapezoid(values, step):
    return step * (values.sum() - 0.5 * (values[0] + values[-1]))


# ---------- blockade function by quadrature, in units where T = 1 ----------
nodes, weights = np.polynomial.legendre.leggauss(600)
FREQ = 40.0 * (nodes + 1.0)
FREQ_WEIGHT = 40.0 * weights
TIME = np.linspace(0.0, 8.0, 801)
COS_MINUS_ONE = np.cos(np.outer(TIME, FREQ)) - 1.0


def blockade(a, y):
    """Lambda for exponent a and y = T * (environment time)."""
    kernel = 2 * FREQ_WEIGHT / (FREQ * np.sinh(FREQ / 2) * (1 + (FREQ * y)**2))
    time_part = COS_MINUS_ONE @ kernel
    u = np.arange(-40.0, np.log(1 / y) + 25.0, 0.05)
    w = np.exp(u)
    constant = -2 * trapezoid(np.tanh(w / 4) / (1 + (w * y)**2), 0.05)
    integrand = np.exp(a * (time_part + constant)) / np.cosh(PI * TIME)**2
    return PI * trapezoid(integrand, TIME[1])


def power_law(a, y):
    """Low-temperature closed form of Lambda."""
    prefactor = np.sqrt(PI) * gamma(1 + a) / (2 * gamma(1.5 + a))
    return prefactor * (PI * y * np.exp(-np.euler_gamma))**(2 * a)


# ---------- normal modes of chains of oscillators ----------
def modes(masses, springs, site):
    """Frequencies and squared displacement amplitudes at one site."""
    m, k = np.array(masses), np.array(springs)
    diagonal = (k[:-1] + k[1:]) / m
    off = -k[1:-1] / np.sqrt(m[:-1] * m[1:])
    squares, vectors = eigh_tridiagonal(diagonal, off)
    return np.sqrt(squares), vectors[site]**2 / m[site]


def liquid_modes(z, n):
    return modes([z] * (n - 1) + [z / 2], [z] * n + [0.0], n - 1)


def circuit_modes(resistance, capacitance, n):
    z = 2 * PI
    masses = [z] * (n - 1) + [z / 2, resistance / 2] + [resistance] * (n - 1)
    springs = [z] * n + [1 / capacitance] + [resistance] * n
    return modes(masses, springs, n - 1)


def thermal_exponent(freq, strength, beta, times):
    """Sum of strength*(cos(wt)/sinh(beta w/2) - coth(beta w/2))."""
    x = beta * freq / 2
    return (np.cos(np.outer(times, freq)) @ (strength / np.sinh(x))
            - np.sum(strength / np.tanh(x)))


# ---------- test: charge noise of free lattice fermions ----------
sites = 600
hopping = -0.5 * (np.eye(sites, k=1) + np.eye(sites, k=-1))
energy, orbital = np.linalg.eigh(hopping)
filled = orbital[:, :sites // 2] @ orbital[:, :sites // 2].T
right = np.diag((np.arange(sites) >= sites // 2).astype(float))


def charge_variance(t):
    evolve = (orbital * np.exp(-1j * energy * t)) @ orbital.T
    transfer = evolve.conj().T @ right @ evolve - right
    left_part = transfer @ filled
    right_part = transfer @ (np.eye(sites) - filled)
    return np.sum(left_part * right_part.T).real


noise_slope = (charge_variance(80.0) - charge_variance(20.0)) / np.log(4)
# finite chain length and band edges give deviations of order one percent
assert abs(noise_slope * PI**2 - 1) < 0.04

# ---------- test: circuit and Luttinger liquid share the exponent 2K ----------
r_test = 0.5
K_test = 1 / (1 + r_test)
R_test = 2 * PI * r_test
n_chain = 800


def decay_exponent(mode_data):
    freq, amp = mode_data
    value = [4 * PI**2 * np.sum(amp / (2 * freq) * (1 - np.exp(-freq * s)))
             for s in (40.0, 80.0)]
    return (value[1] - value[0]) / np.log(2)


exponent_circuit = decay_exponent(circuit_modes(R_test, 2 / R_test, n_chain))
exponent_liquid = decay_exponent(liquid_modes(2 * PI / K_test, n_chain))
assert abs(exponent_circuit / exponent_liquid - 1) < 0.01
assert abs(exponent_circuit / (2 * K_test) - 1) < 0.01

# ---------- test: backscattering blockade from the full circuit ----------
free_channel = liquid_modes(2 * PI, n_chain)


def backscatter_from_modes(tau):
    beta = 6 * tau
    times = np.linspace(0, 4 * beta, 401)
    integrals = []
    for freq, amp in (circuit_modes(R_test, tau / R_test, n_chain),
                      free_channel):
        strength = 4 * PI**2 * amp / (2 * freq)
        weight = np.exp(thermal_exponent(freq, strength, beta, times))
        integrals.append(trapezoid(weight, times[1]))
    return integrals[0] / integrals[1]


# the lattice error falls as 1/tau, so two sizes are extrapolated
back_modes = 2 * backscatter_from_modes(40.0) - backscatter_from_modes(20.0)
back_formula = blockade(K_test - 1, K_test / 6)
assert abs(back_modes / back_formula - 1) < 0.01

# ---------- test: tunnelling blockade from the resistor line ----------
tau_line = 40.0
C_line = tau_line / R_test
beta_line = 6 * tau_line
line_freq, line_amp = modes(
    [R_test / 2] + [R_test] * (n_chain - 2) + [R_test / 2],
    [1 / C_line] + [R_test] * (n_chain - 1) + [0.0], 0)
line_times = np.linspace(0, 4 * beta_line, 401)
phase_strength = line_amp / (2 * line_freq**3 * C_line**2)
phase_factor = np.exp(thermal_exponent(
    line_freq, phase_strength, beta_line, line_times))
tunnel_modes = PI / beta_line * trapezoid(
    phase_factor / np.cosh(PI * line_times / beta_line)**2, line_times[1])
tunnel_formula = blockade(1 / K_test - 1, 1 / 6)
assert abs(tunnel_modes / tunnel_formula - 1) < 0.01

# ---------- test: low- and high-temperature limits ----------
worst_low = 0.0
for K_value in (0.5, 0.7, 0.9):
    for a_value in (1 / K_value - 1, K_value - 1):
        ratio = blockade(a_value, 0.002) / power_law(a_value, 0.002)
        worst_low = max(worst_low, abs(ratio - 1))
assert worst_low < 2e-3
r_hot, y_hot = 0.4, 40.0
K_hot = 1 / (1 + r_hot)
charging_hot = PI * r_hot / y_hot      # E_C/T, since E_C = pi r/tau
hot_tunnel = (1 - blockade(r_hot, y_hot)) / (charging_hot / 3)
hot_back = (blockade(K_hot - 1, K_hot * y_hot) - 1) / (charging_hot / 3)
assert abs(hot_tunnel - 1) < 0.02 and abs(hot_back - 1) < 0.02

# ---------- test: force balance and rate in the classical limit ----------
barrier, bias, harmonics = 0.05, 1e-3, 12
R_total = 2 * PI / K_test
index = np.arange(-harmonics, harmonics + 1)
matrix = np.diag(bias - 2j * PI * index)
matrix = matrix + PI * barrier / 1j * (np.eye(index.size, k=-1)
                                      - np.eye(index.size, k=1))
source = np.zeros(index.size, complex)
matrix[harmonics] = 0
matrix[harmonics, harmonics] = 1
source[harmonics] = 1
density = np.linalg.solve(matrix, source)
force = (PI * barrier / 1j
         * (density[harmonics - 1] - density[harmonics + 1])).real
drag_exact = -force / (bias + force)   # V_imp/(R_total I)
diffusion_rate = 4 * PI**2 / R_total
decay_time = np.linspace(0, 40 / diffusion_rate, 8001)
correlation = 2 * trapezoid(np.exp(-diffusion_rate * decay_time),
                            decay_time[1])
drag_rate = (2 * PI)**2 * barrier**2 / 4 * correlation / R_total
assert abs(drag_exact / drag_rate - 1) < 0.01

# ---------- worked example: GaAs point contact, thin-film resistor ----------
R, C = 10e3, 2e-15                     # ohm, farad
bare_small = 0.02                      # bare R0 near opening, T0 near pinch-off
field, g_bare, g_enhanced = 5.0, 0.44, 5.0
mass_ratio = 0.067
saddle_x, saddle_y = 2e-3, 4e-3        # eV, barrier curvature energies
stray = 0.3e-15                        # farad, along the resistor
excitation = 0.5e-6                    # volt across the circuit
R_quantum = sc.h / sc.e**2
r = R / R_quantum
K = 1 / (1 + r)
tau = R * C
cut_energy = sc.hbar / tau / sc.e
charging = sc.e / (2 * C)
k_eV = sc.k / sc.e
temperatures = (0.2, 0.1, 0.05, 0.02)

print("TESTS (dimensionless)")
print(f"free-fermion noise slope x pi^2: {noise_slope * PI**2:.4f}")
print(f"test r, K: {r_test:.2f}, {K_test:.4f}")
print(f"exponent circuit, liquid, 2K: {exponent_circuit:.4f}, "
      f"{exponent_liquid:.4f}, {2 * K_test:.4f}")
print(f"Lambda_b chains, quadrature: {back_modes:.4f}, {back_formula:.4f}")
print(f"Lambda_t chains, quadrature: {tunnel_modes:.4f}, {tunnel_formula:.4f}")
print(f"largest low-T power-law error: {worst_low:.1e}")
print(f"high-T shift/(E_C/3T), tunnel, back: {hot_tunnel:.4f}, {hot_back:.4f}")
print(f"classical drag, solved and rate: {drag_exact:.4e}, {drag_rate:.4e}")
print("EXAMPLE")
print(f"R = {R / 1e3:.1f} kOhm, C = {C * 1e15:.1f} fF")
print(f"h/e^2 = {R_quantum / 1e3:.4f} kOhm")
print(f"r = {r:.4f}, K = {K:.4f}")
print(f"RC = {tau * 1e12:.1f} ps")
print(f"hbar/RC = {cut_energy:.3e} eV")
print(f"hbar/(k_B RC) = {cut_energy / k_eV:.3f} K")
print(f"E_C = {charging:.3e} eV")
print(f"transmission exponent 2/K-2 = {2 / K - 2:.4f}")
print(f"reflection exponent 2K-2 = {2 * K - 2:.4f}")
print(f"bare R0 (near open) = bare T0 (near pinch-off) = {bare_small:.3f}")
for temperature in temperatures:
    y = k_eV * temperature / cut_energy
    lam_t, lam_b = blockade(r, y), blockade(K - 1, K * y)
    law_t, law_b = power_law(r, y), power_law(K - 1, K * y)
    g_open = 1 - bare_small * lam_b
    g_circuit = K * (1 - K * bare_small * lam_b)
    print(f"T = {temperature:.2f} K: k_B T RC/hbar = {y:.4f}")
    print(f"  Lambda_t = {lam_t:.4f}, power law {law_t:.4f}")
    print(f"  Lambda_b = {lam_b:.4f}, power law {law_b:.4f}")
    print(f"  conductor G, pinch-off: {bare_small * lam_t:.5f} e^2/h")
    print(f"  conductor G, near open: {g_open:.4f} e^2/h")
    print(f"  circuit G, near open: {g_circuit:.4f} e^2/h")

coldest = temperatures[-1]
next_order = bare_small * lam_b        # values of the coldest temperature
law_reflection = bare_small * law_b
crossover = coldest * law_reflection**(1 / (2 - 2 * K))
cyclotron = sc.hbar * field / (mass_ratio * sc.m_e)      # eV
omega_sq = cyclotron**2 + saddle_y**2 - saddle_x**2
width = np.sqrt(np.sqrt(omega_sq**2 + 4 * saddle_x**2 * saddle_y**2)
                - omega_sq) / (2 * np.sqrt(2))
bohr_magneton = sc.physical_constants["Bohr magneton in eV/T"][0]
log_odds = np.log((1 - bare_small) / bare_small)


def second_spin(g_factor):
    splitting = g_factor * bohr_magneton * field
    return splitting, 1 / (1 + np.exp(PI * splitting / width - log_odds))


split_bare, leak_bare = second_spin(g_bare)
split_enh, leak_enh = second_spin(g_enhanced)
log_s = np.arange(-30.0, 30.0, 0.01)
s = np.exp(log_s)
root = np.sqrt(s * stray / C)
line_impedance = 1 / (s + root / np.tanh(root))
stray_factor = np.exp(-2 * r * trapezoid(line_impedance - 1 / (1 + s), 0.01))
resistor_voltage = (1 - K) * excitation
hot = np.sqrt(coldest**2 + 3 / (4 * PI**2) * (resistor_voltage / k_eV)**2)

print("NEGLECTED EFFECTS")
print(f"next-order scattering at {coldest:.2f} K, about R0*Lambda_b: "
      f"{next_order:.3f}")
print(f"power-law estimate of strong-reflection onset: {crossover:.1e} K")
print(f"B = {field:.1f} T, mass = {mass_ratio:.3f} m_e, "
      f"cyclotron energy = {cyclotron:.3e} eV")
print(f"saddle energies x, y: {saddle_x:.1e}, {saddle_y:.1e} eV")
print(f"saddle width E1 in the field: {width:.3e} eV")
print(f"log-change of R0 or T0 over hbar/RC: {PI * cut_energy / width:.3f}")
print(f"spin splitting g={g_enhanced:.2f}: {split_enh:.2e} eV, "
      f"second-spin T: {leak_enh:.1e}")
print(f"spin splitting g={g_bare:.2f}: {split_bare:.2e} eV, "
      f"second-spin T: {leak_bare:.3f}")
print(f"stray C = {stray * 1e15:.1f} fF: low-T Lambda_t times "
      f"{stray_factor:.4f}")
print(f"excitation = {excitation:.1e} V, eV/k_B T at {coldest:.2f} K: "
      f"{excitation / (k_eV * coldest):.3f}")
print(f"hottest point of resistor at {coldest:.2f} K: {hot:.5f} K")
print("success")
```

Running it gives:

```
TESTS (dimensionless)
free-fermion noise slope x pi^2: 1.0159
test r, K: 0.50, 0.6667
exponent circuit, liquid, 2K: 1.3313, 1.3305, 1.3333
Lambda_b chains, quadrature: 3.8958, 3.9030
Lambda_t chains, quadrature: 0.2115, 0.2116
largest low-T power-law error: 3.7e-05
high-T shift/(E_C/3T), tunnel, back: 0.9895, 1.0002
classical drag, solved and rate: 1.2506e-03, 1.2500e-03
EXAMPLE
R = 10.0 kOhm, C = 2.0 fF
h/e^2 = 25.8128 kOhm
r = 0.3874, K = 0.7208
RC = 20.0 ps
hbar/RC = 3.291e-05 eV
hbar/(k_B RC) = 0.382 K
E_C = 4.005e-05 eV
transmission exponent 2/K-2 = 0.7748
reflection exponent 2K-2 = -0.5585
bare R0 (near open) = bare T0 (near pinch-off) = 0.020
T = 0.20 K: k_B T RC/hbar = 0.5237
  Lambda_t = 0.5653, power law 0.7729
  Lambda_b = 1.7388, power law 1.5428
  conductor G, pinch-off: 0.01131 e^2/h
  conductor G, near open: 0.9652 e^2/h
  circuit G, near open: 0.7027 e^2/h
T = 0.10 K: k_B T RC/hbar = 0.2618
  Lambda_t = 0.3963, power law 0.4517
  Lambda_b = 2.3674, power law 2.2721
  conductor G, pinch-off: 0.00793 e^2/h
  conductor G, near open: 0.9527 e^2/h
  circuit G, near open: 0.6962 e^2/h
T = 0.05 K: k_B T RC/hbar = 0.1309
  Lambda_t = 0.2527, power law 0.2640
  Lambda_b = 3.3860, power law 3.3462
  conductor G, pinch-off: 0.00505 e^2/h
  conductor G, near open: 0.9323 e^2/h
  circuit G, near open: 0.6856 e^2/h
T = 0.02 K: k_B T RC/hbar = 0.0524
  Lambda_t = 0.1288, power law 0.1298
  Lambda_b = 5.5931, power law 5.5819
  conductor G, pinch-off: 0.00258 e^2/h
  conductor G, near open: 0.8881 e^2/h
  circuit G, near open: 0.6627 e^2/h
NEGLECTED EFFECTS
next-order scattering at 0.02 K, about R0*Lambda_b: 0.112
power-law estimate of strong-reflection onset: 3.9e-04 K
B = 5.0 T, mass = 0.067 m_e, cyclotron energy = 8.639e-03 eV
saddle energies x, y: 2.0e-03, 4.0e-03 eV
saddle width E1 in the field: 4.279e-04 eV
log-change of R0 or T0 over hbar/RC: 0.242
spin splitting g=5.00: 1.45e-03 eV, second-spin T: 1.2e-03
spin splitting g=0.44: 1.27e-04 eV, second-spin T: 0.951
stray C = 0.3 fF: low-T Lambda_t times 1.0372
excitation = 5.0e-07 V, eV/k_B T at 0.02 K: 0.290
hottest point of resistor at 0.02 K: 0.02000 K
success
```
